**Rare migration events: from exponential wings to a Gaussian core**

A delta layer of dopant spreads by events of rate g whose projected displacement has the density exp(−|x|/λ)/(2λ), where λ is the migration length and t the time. The variance is 2gλ²t, so D = gλ², while the shape depends on the mean number of events gt. The program asserts the single-event law by averaging heat kernels over lifetimes, the multi-event densities by direct convolution, and the Poisson sum by Fourier inversion. It also compares the sum with a grid solution of the immobile/mobile rate equations, and tests the moments, the early wings, the late Gaussian correction and the far-tail formula. For a beryllium layer in GaAs with round model parameters, the output shows a mean decay length of 10.25 nm between 20 and 50 nm at gt = 0.1, close to λ = 10 nm. At gt = 100 the centre agrees with the Gaussian within 1 %, while the concentration at 1000 nm is still 32 times the Gaussian value. Rough estimates of neglected effects give about 6 % extra holes and a 2 % interstitial deficit, both averaged over the plane of the layer, for a dose of 10¹¹ cm⁻². Near individual dopant atoms the values can differ considerably from these averages.

## Numerical verification

```python
"""
Result under test: a delta layer whose atoms make rare migration events, each
with projected displacement density exp(-|x|/lam)/(2 lam), spreads first with
exponential wings and later with a Gaussian core of diffusivity D = g lam^2.
Symbols: g event rate per atom, lam migration length, t time, theta = g t,
xi = |x|/lam, r rate at which a mobile atom comes to rest, Dm its diffusivity
(lam^2 = Dm/r), s tilt parameter of the large-deviation form.
Tests use lam = 1; the example uses nm, s, cm^-2, cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq


def event_densities(xi, n_max):
    """Densities after 1..n_max events, in units of 1/lam, by recurrence."""
    xi = np.abs(np.asarray(xi, dtype=float))
    p = [np.exp(-xi) / 2, (1 + xi) * np.exp(-xi) / 4]
    for n in range(2, n_max):
        p.append((2*n - 1) / (2*n) * p[-1] + xi**2 / (4*n*(n - 1)) * p[-2])
    return p


def moved_density(theta, xi):
    """Poisson sum over one or more events (the unmoved spike is left out)."""
    n_max = int(60 + 2*theta + 4*np.sqrt(theta * np.max(np.abs(xi))))
    weight, total = np.exp(-theta), 0.0
    for n, p in enumerate(event_densities(xi, n_max), start=1):
        weight *= theta / n
        total = total + weight * p
    return total


def gaussian(theta, xi):
    return np.exp(-xi**2 / (4*theta)) / np.sqrt(4*np.pi*theta)


def tilt(theta, xi):
    return brentq(lambda s: 2*theta*s - xi*(1 - s*s)**2, 0.0, 1.0, xtol=1e-14)


def tilted_density(theta, xi):
    s = tilt(theta, xi)
    curvature = 2*theta*(1 + 3*s*s) / (1 - s*s)**3
    return np.exp(theta*s*s/(1 - s*s) - s*xi) / np.sqrt(2*np.pi*curvature)


# One event: average the heat kernel over exponentially distributed lifetimes.
for x in (0.3, 1.0, 4.0):
    line = quad(lambda u: np.exp(-u - x*x/(4*u)) / np.sqrt(4*np.pi*u),
                0, np.inf, epsabs=1e-11)[0]
    space = quad(lambda u: np.exp(-u - x*x/(4*u)) / (4*np.pi*u)**1.5,
                 0, np.inf, epsabs=1e-11)[0]
    plane = quad(lambda R: 2*np.pi*R * np.exp(-R)/(4*np.pi*R), x, np.inf)[0]
    assert abs(line / (np.exp(-x)/2) - 1) < 1e-5
    assert abs(space / (np.exp(-x)/(4*np.pi*x)) - 1) < 1e-5
    assert abs(plane / line - 1) < 1e-5

# Several events: recurrence against direct convolution.
for n in range(1, 5):
    for x in (0.5, 3.0):
        direct = quad(lambda y: event_densities(y, 6)[n-1]
                      * np.exp(-abs(x - y))/2, -40, 40,
                      points=[0, x], limit=200)[0]
        assert abs(direct / event_densities(x, 6)[n] - 1) < 1e-6

# Poisson sum against numerical inversion of the Fourier transform.
for theta, x in ((0.5, 0.5), (1.0, 3.0), (6.0, 2.0)):
    inverse = quad(lambda k: np.exp(-theta*k*k/(1 + k*k)) - np.exp(-theta),
                   0, np.inf, weight='cos', wvar=x, limlst=200)[0] / np.pi
    assert abs(inverse - moved_density(theta, x)) < 1e-6

# Immobile/mobile rate equations on a grid, solved by matrix exponential.
step, half = 0.1, 160
grid = step * np.arange(-half, half + 1)
size = grid.size
one = np.eye(size)
laplacian = (np.eye(size, k=1) + np.eye(size, k=-1) - 2*one) / step**2


def two_state(r, time):
    """g = lam = 1, so Dm = r; returns the total and the immobile density."""
    rates = np.block([[-one, r*one], [one, r*(laplacian - one)]])
    start = np.zeros(2*size)
    start[half] = 1/step
    end = expm(rates*time) @ start
    return end[:size] + end[size:], end[:size]


total, immobile = two_state(1000.0, 1.0)
away = (np.abs(grid) > 0.05) & (np.abs(grid) < 8)
assert np.max(np.abs(total[away]/moved_density(1.0, grid[away]) - 1)) < 1e-2
spike = step * (immobile[half] - moved_density(1.0, 0.0))
assert abs(spike / np.exp(-1.0) - 1) < 5e-3
r = 5.0
total, immobile = two_state(r, 1.0)
variance = step * np.sum(grid**2 * total)
predicted = 2*r/(1 + r) * (1 - (1 - np.exp(-(1 + r)))/(1 + r))
assert abs(variance/predicted - 1) < 1e-3

# Mass, variance and fourth moment by quadrature of the profile.
axis = np.linspace(0, 80, 8001)
for theta in (0.1, 2.0):
    c = moved_density(theta, axis)
    mass, second, fourth = (2*simpson(axis**m * c, x=axis) for m in (0, 2, 4))
    assert abs(mass + np.exp(-theta) - 1) < 1e-6
    assert abs(second/(2*theta) - 1) < 1e-6
    assert abs((fourth/second**2 - 3)/(6/theta) - 1) < 1e-5

# Early wings with their first correction.
theta, x = 0.02, np.linspace(0, 10, 21)
ratio = moved_density(theta, x) / (theta*np.exp(-theta - x)/2)
assert np.max(np.abs(ratio - 1 - theta*(1 + x)/4)) < 2e-3

# Late core with its first correction to the Gaussian.
theta, z = 200.0, np.linspace(0, 3, 13)
x = z*np.sqrt(2*theta)
ratio = moved_density(theta, x) / gaussian(theta, x)
assert np.max(np.abs(ratio - 1 - (z**4 - 6*z**2 + 3)/(4*theta))) < 2e-3

# Uniform large-deviation form, and the exponential slope far out.
for theta, x in ((20., 0.), (20., 20.), (20., 60.), (20., 200.), (1., 400.)):
    assert abs(tilted_density(theta, x)/moved_density(theta, x) - 1) < 0.05
far_slope = -np.log(moved_density(1., 400.5)/moved_density(1., 399.5))
assert abs(far_slope - tilt(1., 400.)) < 5e-3
assert abs(far_slope - (1 - np.sqrt(1/800))) < 5e-3

# Interstitial deficit: sink at the layer, release spread over the event.
release = np.exp(-np.abs(grid))
release /= step*release.sum()
source = -release
source[half] += 1/step
deficit = -np.linalg.solve(laplacian, source)
assert abs(deficit[half]/0.5 - 1) < 1e-2

# Decay constant on discrete planes, from the discrete resting problem.
point = np.zeros(size)
point[half] = 1/step
kernel = np.linalg.solve(one - laplacian, point)
plane_decay = np.log(kernel[half + 10]/kernel[half + 30]) / (20*step)
assert abs(plane_decay - 2*np.arcsinh(step/2)/step) < 1e-8

# Wing amplitude raised by a Gaussian initial layer of width 0.3 lam.
w = 0.3
blurred = quad(lambda y: np.exp(-y*y/(2*w*w))/np.sqrt(2*np.pi)/w
               * np.exp(-abs(4 - y))/2, -4, 4, points=[0])[0]
assert abs(blurred/(np.exp(-4)/2) - np.exp(w*w/2)) < 1e-4

# ---- Worked example: dilute Be layer in GaAs, rough or round inputs ----
T = 1050.0              # K
dose = 1e11             # cm^-2
g = 1e-3                # s^-1
lam = 10.0              # nm
lam_cm = lam*1e-7
D = g*lam_cm**2         # cm^2/s
print(f"temperature = {T:.0f} K")
print(f"Be sheet dose = {dose:.1e} cm^-2")
print(f"event rate g = {g:.1e} s^-1")
print(f"migration length lambda = {lam:.1f} nm")
print(f"diffusivity g lambda^2 = {D:.2e} cm^2/s = {D*1e-4:.2e} m^2/s")
for t in (1e2, 1e3, 1e4, 1e5):
    theta = g*t
    print(f"t = {t:.0e} s: gt = {theta:.1f}, unmoved = "
          f"{100*np.exp(-theta):.3g} %, rms = {lam*np.sqrt(2*theta):.2f} nm, "
          f"excess kurtosis = {6/theta:.2f}")
    for depth in (0.0, 20.0, 50.0):
        xi = depth/lam
        c = dose/lam_cm*moved_density(theta, xi)
        cg = dose/lam_cm*gaussian(theta, xi)
        print(f"  x = {depth:.0f} nm: moved Be = {c:.3e} cm^-3, "
              f"Gaussian = {cg:.3e} cm^-3")
    apparent = 30/np.log(moved_density(theta, 2.)/moved_density(theta, 5.))
    print(f"  mean decay length, 20 to 50 nm = {apparent:.2f} nm")
for depth in (500.0, 1000.0):
    xi = depth/lam
    c = moved_density(100., xi)
    print(f"t = 1e+05 s, x = {depth:.0f} nm: Be = {dose/lam_cm*c:.3e} cm^-3, "
          f"ratio to Gaussian = {c/gaussian(100., xi):.3f}, "
          f"lambda/s = {lam/tilt(100., xi):.1f} nm")

short = 1.0             # nm, comparison case with the same D
g_short = D/(short*1e-7)**2
c = dose/(short*1e-7)*moved_density(g_short*100, 20/short)
print(f"same D, lambda = {short:.1f} nm: g = {g_short:.2e} s^-1, "
      f"gt at 100 s = {g_short*100:.1f}")
print(f"  its Be at x = 20 nm, t = 100 s = {c:.3e} cm^-3")

# Sizes of neglected effects; material inputs are rough magnitudes.
# Hole, potential and interstitial values at the layer are plane averages.
# The decay constant shift assumes that Be can rest on every plane; rest on
# Ga planes only, 0.28 nm apart, gives about 3e-5, which is still negligible.
Dm, spacing, width = 1e-8, 0.14, 1.0      # cm^2/s, nm, nm
holes, intrinsic, eps_r = 1e18, 1e17, 13.0  # cm^-3, cm^-3, relative
self_D, sites = 1e-19, 2.2e22            # cm^2/s, cm^-3
rest_rate = Dm/lam_cm**2
print(f"rough mobile Be diffusivity = {Dm:.1e} cm^2/s")
print(f"resting rate r = {rest_rate:.1e} s^-1, g/r = {g/rest_rate:.1e}")
shift = 1 - 2*np.arcsinh(spacing/(2*lam))*lam/spacing
print(f"plane spacing = {spacing:.2f} nm, decay constant shift = {shift:.1e}")
print(f"initial layer width = {width:.1f} nm, wing amplitude change = "
      f"{100*(np.exp(width**2/(2*lam**2)) - 1):.2f} %")
debye = np.sqrt(eps_r*const.epsilon_0*const.k*T/(const.e**2*holes*1e6))
linear = dose*1e4/(2*holes*1e6*debye)
potential = brentq(lambda u: np.expm1(u) - u - linear**2/2, 1e-6, 2.0)
assert abs(np.expm1(potential)/linear - 1) < 0.05
print(f"background holes = {holes:.1e} cm^-3, relative permittivity = "
      f"{eps_r:.0f}, screening length = {debye*1e9:.2f} nm")
print(f"extra holes at layer: linear = {100*linear:.2f} %, "
      f"nonlinear = {100*np.expm1(potential):.2f} %")
print(f"potential at layer = {1e3*potential*const.k*T/const.e:.2f} meV, "
      f"kT = {1e3*const.k*T/const.e:.1f} meV")
print(f"rough intrinsic density = {intrinsic:.1e} cm^-3, "
      f"electrons/holes = {100*(intrinsic/holes)**2:.1f} %")
lack = g*lam_cm*dose/(2*self_D*sites)
print(f"rough Ga self-diffusivity = {self_D:.1e} cm^2/s, "
      f"Ga sites = {sites:.1e} cm^-3")
print(f"interstitial deficit at layer = {100*lack:.2f} %")
print("tests ok")
```

It prints:

```
temperature = 1050 K
Be sheet dose = 1.0e+11 cm^-2
event rate g = 1.0e-03 s^-1
migration length lambda = 10.0 nm
diffusivity g lambda^2 = 1.00e-15 cm^2/s = 1.00e-19 m^2/s
t = 1e+02 s: gt = 0.1, unmoved = 90.5 %, rms = 4.47 nm, excess kurtosis = 60.00
  x = 0 nm: moved Be = 4.640e+15 cm^-3, Gaussian = 8.921e+16 cm^-3
  x = 20 nm: moved Be = 6.599e+14 cm^-3, Gaussian = 4.050e+12 cm^-3
  x = 50 nm: moved Be = 3.534e+13 cm^-3, Gaussian = 6.412e-11 cm^-3
  mean decay length, 20 to 50 nm = 10.25 nm
t = 1e+03 s: gt = 1.0, unmoved = 36.8 %, rms = 14.14 nm, excess kurtosis = 6.00
  x = 0 nm: moved Be = 2.443e+16 cm^-3, Gaussian = 2.821e+16 cm^-3
  x = 20 nm: moved Be = 5.235e+15 cm^-3, Gaussian = 1.038e+16 cm^-3
  x = 50 nm: moved Be = 4.721e+14 cm^-3, Gaussian = 5.446e+13 cm^-3
  mean decay length, 20 to 50 nm = 12.47 nm
t = 1e+04 s: gt = 10.0, unmoved = 0.00454 %, rms = 44.72 nm, excess kurtosis = 0.60
  x = 0 nm: moved Be = 9.784e+15 cm^-3, Gaussian = 8.921e+15 cm^-3
  x = 20 nm: moved Be = 8.405e+15 cm^-3, Gaussian = 8.072e+15 cm^-3
  x = 50 nm: moved Be = 4.358e+15 cm^-3, Gaussian = 4.775e+15 cm^-3
  mean decay length, 20 to 50 nm = 45.68 nm
t = 1e+05 s: gt = 100.0, unmoved = 3.72e-42 %, rms = 141.42 nm, excess kurtosis = 0.06
  x = 0 nm: moved Be = 2.843e+15 cm^-3, Gaussian = 2.821e+15 cm^-3
  x = 20 nm: moved Be = 2.813e+15 cm^-3, Gaussian = 2.793e+15 cm^-3
  x = 50 nm: moved Be = 2.665e+15 cm^-3, Gaussian = 2.650e+15 cm^-3
  mean decay length, 20 to 50 nm = 554.51 nm
t = 1e+05 s, x = 500 nm: Be = 6.561e+12 cm^-3, ratio to Gaussian = 1.205, lambda/s = 44.4 nm
t = 1e+05 s, x = 1000 nm: Be = 1.252e+06 cm^-3, ratio to Gaussian = 31.967, lambda/s = 26.9 nm
same D, lambda = 1.0 nm: g = 1.00e-01 s^-1, gt at 100 s = 10.0
  its Be at x = 20 nm, t = 100 s = 4.968e+13 cm^-3
rough mobile Be diffusivity = 1.0e-08 cm^2/s
resting rate r = 1.0e+04 s^-1, g/r = 1.0e-07
plane spacing = 0.14 nm, decay constant shift = 8.2e-06
initial layer width = 1.0 nm, wing amplitude change = 0.50 %
background holes = 1.0e+18 cm^-3, relative permittivity = 13, screening length = 8.06 nm
extra holes at layer: linear = 6.20 %, nonlinear = 6.33 %
potential at layer = 5.55 meV, kT = 90.5 meV
rough intrinsic density = 1.0e+17 cm^-3, electrons/holes = 1.0 %
rough Ga self-diffusivity = 1.0e-19 cm^2/s, Ga sites = 2.2e+22 cm^-3
interstitial deficit at layer = 2.27 %
tests ok
```
